**Width independence of the Gaussian charged-defect correction**

For a Gaussian model charge $qe$ of standard deviation $\sigma$ in a dielectric cell of volume $\Omega$ and permittivity $\varepsilon$, the lattice term falls as $-A\sigma^2$ and the alignment term $-qe\Delta V$ rises as $+A\sigma^2$, with $A=q^2e^2/(2\varepsilon_0\varepsilon\Omega)$. Here $\Delta V$ is the defect potential minus the model potential far from the charge, and all periodic potentials have zero average. The program asserts both laws, and asserts that for compact models the sum equals the correction of a non-Gaussian defect charge computed from its definition, with midplane and with body-centre sampling. It also asserts the doubled slope for the wrong sign, the residual slope from Gaussian tails, and the width law of the lattice term in an orthorhombic cell. For $q=2$, $\varepsilon=12$ and a cubic cell of edge 1.6 nm, the sum stays at 0.4182 eV for widths from 0.06 to 0.14 nm and has dropped by 1.5 meV at 0.30 nm. With wave-vector-dependent screening the procedure overcounts by about 20 meV, and the program asserts that this result does not change over the three narrowest widths. The output also gives rough sizes for the effects of charge shape, permittivity at process temperature and free carriers.

## Verification by program

```python
"""
Result under test: for a Gaussian model charge (standard deviation sigma per
axis) in a periodic dielectric cell with zero-average potentials,
    E_lat   = E_isolated - E_periodic       falls as  -A sigma^2,
    -q*dV   = -q*(V_defect - V_model)_far   rises as  +A sigma^2,
    A       = q^2 e^2 / (2 eps0 eps Omega),
so E_corr = E_lat - q*dV is independent of sigma up to Gaussian tails, and
equals the correction of the actual (non-Gaussian) defect charge.
Symbols: q charge number, eps relative permittivity, L cubic cell edge,
Omega cell volume, K = e/eps0 in V nm. Lengths in nm, energies in eV.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.special import gammainc, erf

K = sc.e / sc.epsilon_0 * 1e9
q, eps, L = 2, 12.0, 1.6
decay = 0.05                      # defect density ~ exp(-r/decay)
Omega = L**3
A = q**2 * K / (2 * eps * Omega)

# ---------- reciprocal lattice and charge shapes ----------
n = np.arange(-30, 31)
NX, NY, NZ = [m.ravel() for m in np.meshgrid(n, n, n, indexing="ij")]
keep = (NX**2 + NY**2 + NZ**2) > 0
NX, NY, NZ = NX[keep], NY[keep], NZ[keep]
G2 = (2 * np.pi / L)**2 * (NX**2 + NY**2 + NZ**2)
body_phase = 1.0 - 2.0 * ((NX + NY + NZ) % 2)
m1 = np.arange(1, 4001)
G1 = 2 * np.pi * m1 / L
mid_phase = 1.0 - 2.0 * (m1 % 2)


def gauss_ft(s):
    return lambda g2: np.exp(-s**2 * g2 / 2)


def exp_ft(g2):
    return (1 + decay**2 * g2)**-2


def field_energy(enclosed, far):
    """Isolated energy from the field; all charge lies inside radius far."""
    inner = quad(lambda r: (enclosed(r) / r)**2, 0, far,
                 epsabs=1e-12, epsrel=1e-12, limit=400)[0]
    return q**2 * K / (8 * np.pi * eps) * (inner + 1 / far)


def iso_gauss(s):
    return field_energy(lambda r: gammainc(1.5, r**2 / (2 * s**2)), 12 * s)


def periodic_energy(ft, g2=G2, volume=Omega):
    return q**2 * K / (2 * eps * volume) * np.sum(ft(g2)**2 / g2)


def v_midplane(ft):
    """Plane-averaged potential half a cell away from the charge."""
    return 2 * q * K / (eps * Omega) * np.sum(ft(G1**2) / G1**2 * mid_phase)


def v_body(ft):
    """Potential at the body centre of the cubic cell."""
    return q * K / (eps * Omega) * np.sum(ft(G2) / G2 * body_phase)


def e_lat(s):
    return iso_gauss(s) - periodic_energy(gauss_ft(s))


# ---------- lattice constant alpha from a sum over neutral cubes ----------
def madelung_real_space(rmax=10):
    x, w = np.polynomial.legendre.leggauss(40)
    x, w = x / 2, w / 2
    face = np.sum(np.outer(w, w) / np.sqrt(x[:, None]**2 + x**2 + 0.25))
    own_cube = 1.5 * face         # integral of 1/r over the unit cube
    k = np.arange(-rmax, rmax + 1)
    R = np.array(np.meshgrid(k, k, k)).reshape(3, -1).T.astype(float)
    d2 = np.sum(R**2, axis=1)
    R = R[(d2 > 0) & (d2 <= rmax**2)]
    others = np.sum(1 / np.linalg.norm(R, axis=1))
    x, w = np.polynomial.legendre.leggauss(8)
    x, w = x / 2, w / 2
    for i in range(8):
        for j in range(8):
            for l in range(8):
                shift = np.array([x[i], x[j], x[l]])
                dist = np.linalg.norm(R - shift, axis=1)
                others -= w[i] * w[j] * w[l] * np.sum(1 / dist)
    mean_potential = np.pi / 6    # average left by the cubes' second moment
    return -(others - own_cube - mean_potential)


alpha = madelung_real_space()
M = alpha * q**2 * K / (8 * np.pi * eps * L)

# ---------- the defect's own correction, straight from the definition ------
iso_def = field_energy(lambda r: gammainc(3, r / decay), 60 * decay)
E_ref = iso_def - periodic_energy(exp_ft)
mean_r2 = quad(lambda r: r**4 * np.exp(-r / decay) / (2 * decay**3),
               0, 60 * decay, epsabs=1e-14)[0]
# tolerance: truncated real-space sum for alpha
assert abs(E_ref - (M - A * mean_r2 / 3)) < 5e-5

V_def, V_def_body = v_midplane(exp_ft), v_body(exp_ft)
widths = [0.06, 0.10, 0.14, 0.20, 0.30]
table = []
for s in widths:
    lat = e_lat(s)
    v_mod = v_midplane(gauss_ft(s))
    align = -q * (V_def - v_mod)
    table.append((s, lat, align, lat + align, lat - align))
    iso_formula = q**2 * K / (8 * np.pi**1.5 * eps * s)
    assert abs(iso_gauss(s) / iso_formula - 1) < 1e-8
    if s <= 0.14:
        assert abs(lat - (M - A * s**2)) < 5e-5
        v_formula = -q * K / (24 * eps * L) + q * K * s**2 / (2 * eps * Omega)
        assert abs(v_mod - v_formula) < 1e-6
        # tolerance: truncated reciprocal sum of the exponential charge
        assert abs(lat + align - E_ref) < 1e-5
        body = lat - q * (V_def_body - v_body(gauss_ft(s)))
        assert abs(body - E_ref) < 1e-5
first, third = table[0], table[2]
ds2 = third[0]**2 - first[0]**2
slope_lat = (third[1] - first[1]) / ds2
slope_align = (third[2] - first[2]) / ds2
slope_wrong = (third[4] - first[4]) / ds2
assert abs(slope_lat / A + 1) < 1e-5
assert abs(slope_align / A - 1) < 1e-4
assert abs(slope_wrong / A + 2) < 1e-4

# ---------- residual width dependence where the tails matter ----------
s0, h = 0.30, 1e-4


def corrected(s2):
    s = np.sqrt(s2)
    return e_lat(s) - q * (V_def - v_midplane(gauss_ft(s)))


slope_num = (corrected(s0**2 + h) - corrected(s0**2 - h)) / (2 * h)
k3 = np.arange(-4, 5)
RR = np.array(np.meshgrid(k3, k3, k3)).reshape(3, -1) * L
R2 = np.sum(RR**2, axis=0)
R2 = R2[R2 > 0]
images = np.sum(np.exp(-R2 / (4 * s0**2))) / (4 * np.pi * s0**2)**1.5
z = L / 2 - k3 * L
plane = np.sum(np.exp(-z**2 / (2 * s0**2))) / np.sqrt(2 * np.pi) / s0 / L**2
slope_tail = q**2 * K / (2 * eps) * (images - plane)
assert abs(slope_num / slope_tail - 1) < 1e-4

# ---------- width law in an orthorhombic cell ----------
sides = (1.6, 1.3, 2.0)
g2_o = (2 * np.pi)**2 * sum((m / a)**2 for m, a in zip((NX, NY, NZ), sides))
vol_o = float(np.prod(sides))
lat_o = [iso_gauss(s) - periodic_energy(gauss_ft(s), g2_o, vol_o)
         for s in (0.08, 0.12)]
slope_o = (lat_o[1] - lat_o[0]) / (0.12**2 - 0.08**2)
A_o = q**2 * K / (2 * eps * vol_o)
assert abs(slope_o / A_o + 1) < 1e-4

# ---------- neglected: screening that depends on wave vector ----------
screen_len = 0.05
ks2 = screen_len**-2


def inv_eps(k2):
    return 1 / eps + (1 - 1 / eps) * k2 / (k2 + ks2)


iso_nl = q**2 * K / (4 * np.pi**2) * quad(
    lambda k: exp_ft(k * k)**2 * inv_eps(k * k), 0, np.inf,
    epsabs=1e-10, limit=400)[0]
per_nl = q**2 * K / (2 * Omega) * np.sum(exp_ft(G2)**2 * inv_eps(G2) / G2)
ref_nl = iso_nl - per_nl
V_nl = 2 * q * K / Omega * np.sum(
    exp_ft(G1**2) * inv_eps(G1**2) / G1**2 * mid_phase)
corr_nl = [e_lat(s) - q * (V_nl - v_midplane(gauss_ft(s)))
           for s in (0.06, 0.10, 0.14)]
over_nl = corr_nl[1] - ref_nl
over_formula = q**2 * K * (1 - 1 / eps) / (2 * Omega * ks2)
# tolerance: truncated reciprocal sum, enlarged by weak short-range screening
assert abs(over_nl - over_formula) < 1e-4
assert max(corr_nl) - min(corr_nl) < 1e-5

# ---------- neglected: four-lobed (tetrahedral) charge ----------
lobe_d, lobe_s = 0.12, 0.06
lobes = lobe_d / np.sqrt(3) * np.array(
    [[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
inv_r = 0.0
for a in lobes:
    for b in lobes:
        d = np.linalg.norm(a - b)
        inv_r += (erf(d / (2 * lobe_s)) / d if d > 0
                  else 1 / (np.sqrt(np.pi) * lobe_s)) / 16
iso_lobe = q**2 * K / (8 * np.pi * eps) * inv_r
gx, gy, gz = [2 * np.pi / L * m for m in (NX, NY, NZ)]
F = sum(np.exp(1j * (gx * a[0] + gy * a[1] + gz * a[2])) for a in lobes) / 4
per_lobe = A * np.sum(np.abs(F)**2 * np.exp(-lobe_s**2 * G2) / G2)
V_lobe = v_midplane(lambda g2: np.exp(-lobe_s**2 * g2 / 2)
                    * np.cos(np.sqrt(g2) * lobe_d / np.sqrt(3)))
corr_lobe = e_lat(0.10) - q * (V_lobe - v_midplane(gauss_ft(0.10)))
shape_error = corr_lobe - (iso_lobe - per_lobe)
assert abs(shape_error) < 1e-3

# ---------- neglected: process temperature ----------
T, carriers_cm3, eps_rise = 1300.0, 1e19, 0.10
kT = sc.k * T / sc.e
carriers = carriers_cm3 * 1e-21
debye = np.sqrt(eps * kT / (2 * carriers * K))
carrier_shift = -q**2 * K / (8 * np.pi * eps * debye)
cloud = quad(lambda r: np.exp(-r / debye) / debye**2, 0, 60 * debye)[0]
assert abs(-q**2 * K / (8 * np.pi * eps) * cloud / carrier_shift - 1) < 1e-7
in_sphere = 2 * carriers * 4 * np.pi / 3 * debye**3
reduced_v = q * K * np.exp(-1) / (4 * np.pi * eps * debye) / kT
eps_shift = E_ref * (1 / (1 + eps_rise) - 1)

# ---------- output ----------
print(f"charge number q = {q}")
print(f"relative permittivity (rough) = {eps:.1f}")
print(f"cell edge L = {L:.2f} nm, volume = {Omega:.3f} nm^3")
print(f"e/eps0 = {K:.4f} V nm")
print(f"defect charge decay length = {decay:.3f} nm")
print(f"defect rms radius = {np.sqrt(mean_r2):.4f} nm")
print(f"lattice constant alpha (real-space sum) = {alpha:.4f}")
print(f"point-charge lattice term M = {M:.4f} eV")
print(f"width coefficient A = {A:.4f} eV/nm^2")
print(f"defect midplane potential = {V_def:.5f} V")
print(f"defect's own correction E_ref = {E_ref:.5f} eV")
print(f"E_ref = {E_ref * sc.e * 1e20:.4f} x 1e-20 J")
print("sigma/nm  E_lat/eV  -q*dV/eV  sum/eV  wrong-sign sum/eV")
for row in table:
    print("%.2f  %.5f  %+.5f  %.5f  %.5f" % row)
print(f"slope of E_lat in sigma^2 = {slope_lat:.4f} eV/nm^2")
print(f"slope of alignment term = {slope_align:.4f} eV/nm^2")
print(f"slope of wrong-sign sum = {slope_wrong:.4f} eV/nm^2")
print(f"slope of sum at sigma 0.30 nm, numeric = {slope_num:.5f} eV/nm^2")
print(f"same slope from Gaussian tails = {slope_tail:.5f} eV/nm^2")
print("orthorhombic cell edges = %.1f, %.1f, %.1f nm" % sides)
print(f"orthorhombic slope of E_lat = {slope_o:.4f} eV/nm^2")
print(f"orthorhombic -A = {-A_o:.4f} eV/nm^2")
print(f"short-range screening length (rough) = {screen_len:.3f} nm")
print(f"wave-vector screening: own correction = {ref_nl:.4f} eV")
print(f"wave-vector screening: model result = {corr_nl[1]:.4f} eV")
print(f"overcount, direct = {1e3 * over_nl:.2f} meV")
print(f"overcount, formula = {1e3 * over_formula:.2f} meV")
print(f"lobe distance = {lobe_d:.2f} nm, lobe width = {lobe_s:.2f} nm")
print(f"error from four-lobed shape = {1e3 * shape_error:.4f} meV")
print(f"process temperature = {T:.0f} K, kT = {kT:.4f} eV")
print(f"permittivity rise (rough) = {100 * eps_rise:.0f} percent")
print(f"change of correction by that rise = {1e3 * eps_shift:.1f} meV")
print(f"intrinsic carriers of each sign (rough) = {carriers_cm3:.0e} cm^-3")
print(f"Debye length = {debye:.2f} nm")
print(f"free-carrier free-energy shift (rough) = {1e3 * carrier_shift:.0f} meV")
print(f"carriers of both signs in Debye sphere = {in_sphere:.2f}")
print(f"e*V/kT at one Debye length = {reduced_v:.2f}")
print("no test failed")
```

It prints:

```
charge number q = 2
relative permittivity (rough) = 12.0
cell edge L = 1.60 nm, volume = 4.096 nm^3
e/eps0 = 18.0951 V nm
defect charge decay length = 0.050 nm
defect rms radius = 0.1732 nm
lattice constant alpha (real-space sum) = 2.8373
point-charge lattice term M = 0.4256 eV
width coefficient A = 0.7363 eV/nm^2
defect midplane potential = -0.07486 V
defect's own correction E_ref = 0.41822 eV
E_ref = 6.7007 x 1e-20 J
sigma/nm  E_lat/eV  -q*dV/eV  sum/eV  wrong-sign sum/eV
0.06  0.42293  -0.00471  0.41822  0.42765
0.10  0.41822  +0.00000  0.41822  0.41822
0.14  0.41115  +0.00707  0.41822  0.40408
0.20  0.39613  +0.02208  0.41821  0.37405
0.30  0.35946  +0.05723  0.41670  0.30223
slope of E_lat in sigma^2 = -0.7363 eV/nm^2
slope of alignment term = 0.7363 eV/nm^2
slope of wrong-sign sum = -1.4726 eV/nm^2
slope of sum at sigma 0.30 nm, numeric = -0.07721 eV/nm^2
same slope from Gaussian tails = -0.07721 eV/nm^2
orthorhombic cell edges = 1.6, 1.3, 2.0 nm
orthorhombic slope of E_lat = -0.7250 eV/nm^2
orthorhombic -A = -0.7250 eV/nm^2
short-range screening length (rough) = 0.050 nm
wave-vector screening: own correction = 0.4385 eV
wave-vector screening: model result = 0.4587 eV
overcount, direct = 20.24 meV
overcount, formula = 20.25 meV
lobe distance = 0.12 nm, lobe width = 0.06 nm
error from four-lobed shape = -0.0200 meV
process temperature = 1300 K, kT = 0.1120 eV
permittivity rise (rough) = 10 percent
change of correction by that rise = -38.0 meV
intrinsic carriers of each sign (rough) = 1e+19 cm^-3
Debye length = 1.93 nm
free-carrier free-energy shift (rough) = -125 meV
carriers of both signs in Debye sphere = 0.60
e*V/kT at one Debye length = 0.41
no test failed
```
